# Equal Rashba and Dresselhaus couplings: SU(2) symmetry and the spin helix

An electron in a quantum well grown along [001] moves in the plane with $x\parallel[100]$ and $y\parallel[010]$. Its Hamiltonian is

$$H=\frac{k_x^2+k_y^2}{2m}+V(\mathbf r)+\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y).$$

Atomic units are used in the algebra, so $\hbar=1$ and $\mathbf k=-i\nabla$. The Rashba coupling $\alpha$ and the linear Dresselhaus coupling $\beta$ are uniform. The potential $V$ is any function of position that acts equally on both spin states; it contains the impurities and the sample edges. Spin-independent scattering randomizes the momentum, and through the spin-orbit terms the momentum sets the axis of spin precession. The problem asks which spin patterns survive this.

## (a) Spin-orbit coupling in rotated axes

**Write the spin-orbit terms along $u\parallel[110]$ and $v\parallel[\bar110]$. For $\alpha=\beta$, find how the two spin bands are related.**

The triad $(u,v,z)$ is right-handed, and

$$k_x=\frac{k_u-k_v}{\sqrt2},\qquad k_y=\frac{k_u+k_v}{\sqrt2},$$

with the same relations for $\sigma_x,\sigma_y$. The Rashba combination is

$$k_y\sigma_x-k_x\sigma_y=\tfrac12\left[(k_u+k_v)(\sigma_u-\sigma_v)-(k_u-k_v)(\sigma_u+\sigma_v)\right]=k_v\sigma_u-k_u\sigma_v,$$

because the products $k_u\sigma_u$ and $k_v\sigma_v$ cancel. The Dresselhaus combination is

$$k_x\sigma_x-k_y\sigma_y=\tfrac12\left[(k_u-k_v)(\sigma_u-\sigma_v)-(k_u+k_v)(\sigma_u+\sigma_v)\right]=-k_u\sigma_v-k_v\sigma_u.$$

Together they give

$$H_{so}=(\alpha-\beta)k_v\sigma_u-(\alpha+\beta)k_u\sigma_v .$$

For $\alpha=\beta$ one term is left, $H_{so}=-2\alpha k_u\sigma_v$. The precession axis is then $v$ for every momentum; only the rate and sense of precession vary. With $V=0$ and $\sigma_v=s=\pm1$, the bands are

$$\varepsilon_s(\mathbf k)=\frac{k^2}{2m}-2\alpha s k_u .$$

Shift the $+$ band by a wavevector $Q$ along $u$:

$$\varepsilon_+(\mathbf k+Q\mathbf e_u)=\frac{k^2}{2m}+\left(\frac Qm-2\alpha\right)k_u+\frac{Q^2}{2m}-2\alpha Q .$$

This equals $\varepsilon_-(\mathbf k)$ if $Q/m-2\alpha=2\alpha$, which fixes

$$Q=4m\alpha\qquad\left(Q=4m\alpha/\hbar^2\ \text{with}\ \hbar\ \text{restored}\right).$$

The constant then vanishes as well, since $Q^2/2m=8m\alpha^2=2\alpha Q$. The state with $\sigma_v=+1$ at $\mathbf k+Q\mathbf e_u$ and the state with $\sigma_v=-1$ at $\mathbf k$ are degenerate, so their superposition, whose spin direction winds in space, is stationary. This argument assumed a clean sample.

For $\beta=-\alpha$ the surviving term is $2\alpha k_v\sigma_u$. The roles of $u$ and $v$ are exchanged and $|Q|$ is the same.

## (b) Removing the coupling in the presence of disorder

**For $\alpha=\beta$ and arbitrary $V(\mathbf r)$, find a unitary operator that removes the spin-orbit term. Why does the method need $\alpha=\pm\beta$?**

Since $\sigma_v^2=1$,

$$\frac{(k_u-2m\alpha\sigma_v)^2}{2m}=\frac{k_u^2}{2m}-2\alpha k_u\sigma_v+2m\alpha^2 .$$

With $2m\alpha=Q/2$ the Hamiltonian becomes

$$H=\frac{(k_u-\tfrac12Q\sigma_v)^2+k_v^2}{2m}+V-2m\alpha^2 .$$

Take $U=e^{iQu\sigma_v/2}$. Its derivative is $-i\partial_uU=\tfrac12Q\sigma_vU$, so the product rule gives $k_uU=Uk_u+\tfrac12Q\sigma_vU$, or

$$(k_u-\tfrac12Q\sigma_v)\,U=U\,k_u .$$

Applying this twice turns the square on the left into $k_u^2$ on the right. The operator $U$ does not depend on $v$, so it commutes with $k_v$. It also commutes with $V$, because both depend on position alone and $V$ is a multiple of the unit matrix in spin space. Therefore

$$H=U\left[\frac{k^2}{2m}+V(\mathbf r)-2m\alpha^2\right]U^\dagger .$$

No expansion in the strength of $V$ was made. A repulsion between electrons that depends only on their positions commutes with the product of their $U$ operators for the same reason.

For general couplings, define $q_1=2m(\alpha+\beta)$ and $q_2=2m(\alpha-\beta)$. Completing both squares, one would need

$$-i\partial_uU=\tfrac12q_1\sigma_vU,\qquad -i\partial_vU=-\tfrac12q_2\sigma_uU .$$

The mixed derivative of $U$ is then $\tfrac14q_1q_2\sigma_v\sigma_uU$ in one order and $\tfrac14q_1q_2\sigma_u\sigma_vU$ in the other. They agree only if $q_1q_2[\sigma_u,\sigma_v]=0$, that is, if $\alpha=\pm\beta$.

## (c) The conserved operators

**Find the conserved spin operators, their algebra and the spin texture they protect.**

The bracket in (b) contains no spin matrix, so it commutes with all three. Hence $H$ commutes with $\Sigma_a=U\sigma_aU^\dagger$ for $a=u,v,z$. First, $\Sigma_v=\sigma_v$. Because $\sigma_z$ anticommutes with $\sigma_v$, moving it through $U$ turns $U$ into $U^\dagger$:

$$\Sigma_z=\sigma_z(U^\dagger)^2=\sigma_z(\cos Qu-i\sigma_v\sin Qu)=\sigma_z\cos Qu-\sigma_u\sin Qu ,$$

where $\sigma_z\sigma_v=-i\sigma_u$ was used. In the same way, $\sigma_u\sigma_v=i\sigma_z$ gives

$$\Sigma_u=\sigma_u\cos Qu+\sigma_z\sin Qu .$$

A unitary transformation preserves commutators, so

$$[\Sigma_u,\Sigma_v]=2i\Sigma_z,\qquad[\Sigma_v,\Sigma_z]=2i\Sigma_u,\qquad[\Sigma_z,\Sigma_u]=2i\Sigma_v .$$

The operators $\Sigma_a/2$ therefore generate SU(2).

To see the texture, let $f$ be a function of the spin-free bracket and consider the density matrix $\rho=U f\,\tfrac12(1+p\sigma_z)U^\dagger$, with polarization $p$. It commutes with $H$ and is stationary. With electron density $n(\mathbf r)$, its spin density, in units of $\hbar/2$, is

$$\mathbf s(\mathbf r)=p\,n(\mathbf r)\,(-\sin Qu,\;0,\;\cos Qu)$$

in components $(u,v,z)$. This is the persistent spin helix, with pitch $2\pi/Q$. One handedness is protected, together with uniform $\sigma_v$; uniform $\sigma_z$ is not.

The conditions are those used in the proof. A Zeeman term or a magnetic impurity breaks the SU(2) symmetry, although a uniform Zeeman field along $v$ still conserves $\Sigma_v$ and only rotates $\Sigma_z$ into $\Sigma_u$, so the helix slides along $u$ without losing amplitude. A locally varying $\alpha$ destroys the equality with a uniform $\beta$. In a periodic box the helix must also close on itself, so $QL_u=2\pi\times$ integer.

The statement was tested on a wave packet with $m=1$ in a periodic square of side 40 holding four pitches. The random scalar potential had rms value 0.4, the initial wavenumber was 0.94 along each axis, and the evolution lasted 40 time units. The mean momentum along $u$ fell to 0.197 of its initial value, while the helix amplitude $\langle\Sigma_z\rangle$ stayed at 1.000000. With $\alpha:\beta=3:1$ and the same sum $\alpha+\beta$, the amplitude fell to $-0.032$. With equal couplings and an added random term proportional to $\sigma_z$, of rms value 0.2, it fell to 0.007.

## (d) Scattering as a random walk

**Treat the electron as a classical particle with a precessing spin. Show how its spin direction depends on its path.**

Write $H_{so}=\tfrac12\boldsymbol\Omega\cdot\boldsymbol\sigma$, so that $\dot{\mathbf s}=\boldsymbol\Omega\times\mathbf s$. For $\alpha=\beta$, with velocity $v_u=k_u/m$,

$$\Omega_v=-4\alpha k_u=-4m\alpha v_u=-Qv_u .$$

Integrating over time gives the total rotation angle about $v$:

$$\varphi=-Q\int v_u\,dt=-Q\,\Delta u .$$

It depends on the net displacement and on nothing else about the path. Since $\mathbf e_v\times\mathbf e_z=\mathbf e_u$, a spin that starts along $z$ points along $(-\sin Q\Delta u,0,\cos Q\Delta u)$ after a displacement $\Delta u$. Collisions reverse the precession whenever they reverse $v_u$, so a spin that starts on the helix is on the helix wherever it goes.

A local pulse of $z$ spins released at $u=0$ still spreads by diffusion. Its spin density becomes the spreading particle density multiplied by the helix direction, so symmetry protects the pattern and not the localization.

The exact velocity contains a further term $-2\alpha\sigma_v$, dropped here. Its size relative to $k_F/m$ is $2m\alpha/k_F$, a quarter of the ratio of the largest spin splitting, $4\alpha k_F$, to $E_F=k_F^2/2m$. The proof in (b) does not need this approximation.

## (e) Patterns that do not fit

**For $\alpha=\beta$ and isotropic elastic scattering with time $\tau$, find the decay rates of uniform $s_z$ and of the helix of opposite handedness.**

Measure the spin angle $\theta$ by $\mathbf s=(\sin\theta,0,\cos\theta)$. Motion changes $\theta$ by $-Q\Delta u$. A uniform pattern requires no change, so the mismatch is $Q\Delta u$. The reversed helix has $\theta=Qu$ and requires a change of $+Q\Delta u$, so the mismatch is $2Q\Delta u$. Both amplitudes have the form $\langle\cos q\Delta u\rangle$, with $q=Q$ and $q=2Q$.

Let $F(\phi,t)$ be the average of $e^{iq\Delta u}$ for electrons moving at angle $\phi$ to $u$, and $\bar F$ its mean over angle. Then

$$\partial_tF=iqv\cos\phi\,F-\frac{F-\bar F}{\tau},$$

where $v$ is now the speed. Insert $F\propto e^{-\Gamma t}$ and set $A=1/\tau-\Gamma$, $B=qv$:

$$F=\frac{\bar F/\tau}{A-iB\cos\phi}.$$

Averaging over $\phi$, the imaginary parts at $\phi$ and $\phi+\pi$ cancel. For $A>0$ the substitution $t=\tan\phi$ gives

$$\left\langle\frac{A}{A^2+B^2\cos^2\phi}\right\rangle=\frac2\pi\int_0^\infty\frac{A\,dt}{A^2t^2+A^2+B^2}=\frac1{\sqrt{A^2+B^2}} .$$

Consistency therefore requires $A^2+B^2=1/\tau^2$. With the mean free path $\ell=v\tau$,

$$\Gamma=\frac{1-\sqrt{1-q^2\ell^2}}{\tau}\simeq Dq^2,\qquad D=\frac{v^2\tau}{2},$$

where the last form holds for $q\ell\ll1$. In that limit the reversed helix decays four times as fast as uniform $s_z$. For $q\ell>1$ there is no solution with $A>0$: the mismatch changes by more than a radian in a free flight along $u$, and the simple exponential law is lost.

## (f) Unequal couplings and the cubic term

**Find the helix decay rate for $\alpha\neq\beta$ in the diffusive regime, and then the rate due to the cubic Dresselhaus term.**

From (a), $\boldsymbol\Omega=q_2v_v\mathbf e_u-q_1v_u\mathbf e_v$. A small displacement $(\delta u,\delta v)$ thus rotates the spin by $G_u\delta u+G_v\delta v$, with

$$G_u=-q_1\,\mathbf e_v\times,\qquad G_v=q_2\,\mathbf e_u\times .$$

Displacement and rotation together act on the spin density as $\exp[-\delta u(\partial_u-G_u)-\delta v(\partial_v-G_v)]$ to second order. The ordering does not matter on average because $\langle\delta u\,\delta v\rangle=0$. With $\langle\delta u^2\rangle=\langle\delta v^2\rangle=2D\,\delta t$,

$$\partial_t\mathbf s=D\left[(\partial_u-G_u)^2+(\partial_v-G_v)^2\right]\mathbf s .$$

Take $\mathbf s\propto e^{iqu}$ and $s_\pm=s_z\pm is_u$. The operation $\mathbf e_v\times$ multiplies $s_\pm$ by $\pm i$, so the first square gives $-(q\pm q_1)^2$. The second is $G_v^2$, which multiplies $s_z=(s_++s_-)/2$ by $-q_2^2$ and removes $s_u$. The decay matrix for $(s_+,s_-)$ is

$$D\begin{pmatrix}(q+q_1)^2+q_2^2/2&q_2^2/2\\q_2^2/2&(q-q_1)^2+q_2^2/2\end{pmatrix}.$$

Its lower eigenvalue is

$$\Gamma(q)=D\left[q^2+q_1^2+\frac{q_2^2}{2}-\sqrt{4q^2q_1^2+\frac{q_2^4}{4}}\right].$$

At $q=q_1$ and small $q_2$ this is $\Gamma\simeq Dq_2^2/2$, quadratic in $\alpha-\beta$. It vanishes at $\alpha=\beta$, as it must.

The cubic term is $-\gamma(k_xk_y^2\sigma_x-k_yk_x^2\sigma_y)$, added to a linear term of strength $\beta_1$. Let $\theta$ now be the angle of $\mathbf k$ from [100]. With $\cos\theta\sin^2\theta=(\cos\theta-\cos3\theta)/4$, $\sin\theta\cos^2\theta=(\sin\theta+\sin3\theta)/4$ and $\beta_3=\gamma k^2/4$, the total Dresselhaus term is

$$(\beta_1-\beta_3)(k_x\sigma_x-k_y\sigma_y)+\beta_3k(\cos3\theta\,\sigma_x+\sin3\theta\,\sigma_y).$$

The first part redefines $\beta=\beta_1-\beta_3$, and the gate can restore $\alpha=\beta$ at one energy. The second part remains. It adds a precession vector $\boldsymbol\Omega_3$ of length $w=2\beta_3k$ in the plane. With the isotropic scattering of (e), it tilts the spins between collisions by $\tau\boldsymbol\Omega_3\times\mathbf s$, and the average spin obeys

$$\dot{\mathbf s}=\tau\langle\boldsymbol\Omega_3\times(\boldsymbol\Omega_3\times\mathbf s)\rangle=\tau\langle\boldsymbol\Omega_3(\boldsymbol\Omega_3\cdot\mathbf s)-w^2\mathbf s\rangle .$$

The rate is $\tau w^2$ for $s_z$ and $\tau w^2/2$ for an in-plane component. There is no cross term with the linear couplings at this order, because first and third harmonics are orthogonal. The helix divides its weight equally between $z$ and $u$, so its rate is the mean, $\tfrac34\tau w^2$. Since $w=2m\beta_3v$ and $v^2\tau=2D$,

$$\Gamma_3=\tfrac32D(2m\beta_3)^2 .$$

## (g) A GaAs quantum well

**Evaluate the results for rough typical values: $m=0.067$ electron masses, $\alpha=\beta=0.004$ eV Å, $\gamma=10$ eV Å³, density $n=2\times10^{11}$ cm⁻², mobility $2\times10^4$ cm²/Vs and 20 K. Test them with a random walk, and judge the model.**

The Fermi wavevector is $k_F=\sqrt{2\pi n}=0.01121$ Å⁻¹, and $E_F=0.007146$ eV. Because $m=k_F^2/2E_F$,

$$Q=4m\alpha=\frac{2\alpha k_F^2}{E_F}=\frac{2(0.004)(0.01121)^2}{0.007146}\ \text{Å}^{-1}=1.407\times10^{-4}\ \text{Å}^{-1}.$$

The pitch is $2\pi/Q=4466$ nm, or $4.47\times10^4$ Å. The scattering time is 0.762 ps and the mean free path 147.6 nm, so $Q\ell=0.208$ and

$$D=\frac{\ell^2}{2\tau}=\frac{(147.6)^2}{2(0.7619)}\ \text{nm}^2/\text{ps}=143\ \text{cm}^2/\text{s}.$$

For uniform $s_z$, (e) gives a lifetime $0.762/(1-\sqrt{1-0.2076^2})=35.0$ ps.

In the simulation 40,000 electrons made free flights of exponentially distributed duration with isotropic scattering. Each spin was rotated about its own momentum-dependent field, without using the result of (d). After 45.7 ps, or 60 scattering times, the projection of every spin on the local helix direction equalled one to within $1.8\times10^{-15}$, which is rounding error. On the same paths the other patterns decayed. Two further walks, with 20,000 electrons each, tested (f):

| Pattern | Walk (ps) | Theory (ps) |
|---|---:|---:|
| Uniform $s_z$ | 35.0 | 35.0 |
| Reversed helix | 8.5 | 8.4 |
| Helix, $\alpha:\beta=3:1$ | 295 | 292 |
| Helix, $\gamma\times8$ | 243 | 241 |

The third row keeps $\alpha+\beta$ fixed and omits the cubic term. The fourth keeps $\alpha=\beta_1-\beta_3$, and its theory value is an eigenvalue of the kinetic equation for the spin distribution over angle.

At the actual $\gamma$, $\beta_3=0.000314$ eV Å. Then $2m\beta_3=Q\beta_3/2\alpha=0.0393\,Q$, and $\Gamma_3$ gives a lifetime of about 15,000 ps, 440 times that of uniform $s_z$. An $\alpha$ set 5% too high, without the cubic term, would alone allow about 114,000 ps if the helix wavevector is adjusted to the new $2m(\alpha+\beta)=1.025\,Q$, and about 38,000 ps if it stays at $Q$. With isotropic scattering the cubic term is therefore the stronger limit. Remote donors scatter mainly through small angles, which relaxes the third harmonic faster than the momentum. At the same mobility this can lengthen the cubic-limited lifetime several times, up to ninefold in the small-angle limit, and the order of the two limits can then change. A pulse would meanwhile spread to an rms width of about 5300 nm in 1000 ps, more than one pitch.

Temperature matters because $\beta_3$ depends on energy. For electrons above $E_F$ by the rms thermal width $\pi k_BT/\sqrt3$ at 20 K, with $\tau$ and $Q$ held fixed, the lifetime falls to about 4700 ps. For electrons below $E_F$ by the same amount it rises to about 54,000 ps. The rate averaged over the thermal window, with no energy exchange between electrons, corresponds to about 8600 ps. The Fermi temperature is 83 K. At 300 K the estimate $k^2=2mk_BT$ makes $\beta_3$ equal to $0.28\,\alpha$, so the couplings cannot match across the occupied energies.

Helices reported in GaAs wells typically have pitches of several micrometres, like this one, but lifetimes from some hundreds of ps to a few ns. The cubic-limited lifetime depends strongly on the density. At fixed $\tau$ and $\gamma$, with $\alpha$ retuned, $\Gamma_3\propto D\beta_3^2\propto n^3$, so doubling $n$ shortens the cubic-limited lifetime eightfold, to about 1900 ps. Real wells also have random Rashba fields from donors and, after optical excitation, recombination; neither is computed here. Electron-electron collisions lower the spin diffusion constant and so slow the diffusive decay.

Some other neglected effects can be estimated. With a rough Rashba coefficient of 5 $e$Å², the required gate field is 0.08 MV/cm, below the rough GaAs breakdown field of 0.4 MV/cm. A hard-walled 20 nm well tilted by this field has $\beta_1=0.0046$ eV Å, against the required 0.0043. With walls 0.25 eV high, $\beta_1$ is only about 0.0034 eV Å (0.0036 with a barrier mass of 0.092), so the width or gate of a real well would need adjustment. The second subband of the hard-walled well lies 0.061 eV above the first, far above $E_F$. These values omit the electrons' own charge, which changes the field across the well by 0.028 MV/cm. At the same average field it lowers the hard-wall values to $\beta_1=0.0045$ eV Å and 0.058 eV. Nonparabolicity raises the mass by roughly 4% in a two-band estimate for the hard-walled well, which shortens the pitch by the same fraction at fixed $\alpha$. Tunnelling through a 0.25 eV barrier, if the field extends through it, takes about $5\times10^5$ ps at the hard-wall energy, and longer at the lower energy of a finite well. The dropped velocity term of (d) is $0.0251/4$, or 0.6%, and $k_F\ell=16.5$ supports the classical walk. The remaining values are in the numerical output.

## Table of computed values

```
Quantum packets in a random potential (model units)
helix amplitude left, equal couplings: 1.000000
momentum left / initial, same run: 0.197
helix amplitude left, couplings 3:1: -0.032
helix amplitude left, magnetic scatterers: 0.007
GaAs well, inputs (rough typical values)
effective mass: 0.067 electron masses
alpha = beta: 0.004 eV angstrom
cubic constant gamma: 10 eV angstrom^3
density: 2e+11 cm^-2
mobility: 2e+04 cm^2/Vs
temperature: 20 K
GaAs well, results
Q: 0.001407 nm^-1
helix pitch 2 pi/Q: 4466 nm
helix pitch, converted: 4.466e+04 angstrom
Fermi energy: 0.007146 eV
scattering time: 0.7619 ps
mean free path: 147.6 nm
Q times mean free path: 0.2076
diffusion constant: 142.9 cm^2/s
diffusion constant from walk / formula: 1.011
pulse width sqrt(2Dt) at 1000 ps: 5346 nm
Random walk, decay times
largest helix loss of any walker: 1.8e-15
walk length: 45.71 ps
uniform s_z, walk: 35.02 ps
uniform s_z, formula: 34.97 ps
reversed helix, walk: 8.51 ps
reversed helix, formula: 8.439 ps
helix, couplings 3:1, walk: 295.2 ps
helix, couplings 3:1, diffusion formula: 291.9 ps
helix, gamma x 8, walk: 243.2 ps
helix, gamma x 8, kinetic operator: 240.8 ps
Neglected effects
beta3 = gamma kF^2/4: 0.0003142 eV angstrom
helix lifetime, cubic term, kinetic: 1.539e+04 ps
helix lifetime, cubic term, formula: 1.528e+04 ps
that lifetime / uniform s_z lifetime: 440.1
helix lifetime, alpha 5% too large: 1.144e+05 ps
cubic lifetime at EF + thermal spread: 4742 ps
Fermi temperature: 82.92 K
cubic coupling / alpha at 300 K: 0.2841
gate field for alpha: 0.08 MV/cm
beta1 of tilted 20 nm well: 0.004593 eV angstrom
second subband above first: 0.06141 eV
relative mass increase, nonparabolic: 0.04435
tunnelling escape time, 0.25 eV barrier: 4.553e+05 ps
largest spin splitting / Fermi energy: 0.0251
kF times mean free path: 16.54
```
